# Invertibility of the static density response function

## Setting and claim

Hartree atomic units are used: lengths in bohr, energies in hartree. Take $N$ electrons with the spin-independent Hamiltonian

$$H_0=-\tfrac12\sum_i\nabla_i^2+V_{ee}+\sum_i v(\mathbf r_i),$$

where $V_{ee}$ is the Coulomb repulsion. The spin projection is held fixed. Since $H_0$ is real, all states are chosen real. The ground state $\Psi_0=|0\rangle$ has energy $E_0$ and density $n_0$, and $\langle\cdots\rangle$ denotes an expectation value in it. For two functions of position write $(a,b)=\int ab\,d^3r$.

Add a static potential $\lambda w(\mathbf r)$, with $w$ real and bounded:

$$H_\lambda=H_0+\lambda W,\qquad W=\sum_i w(\mathbf r_i)=\int w(\mathbf r)\,\hat n(\mathbf r)\,d^3r,$$

where $\hat n(\mathbf r)=\sum_i\delta(\mathbf r-\mathbf r_i)$. The new ground state $\Psi_\lambda$ has energy $E(\lambda)$ and density $n_\lambda=n_0+\lambda n_1+\dots$. The static response function $\chi$ is defined by

$$n_1(\mathbf r)=(\chi w)(\mathbf r)=\int\chi(\mathbf r,\mathbf r')\,w(\mathbf r')\,d^3r'.$$

Let $F[n]$ be the minimum of the kinetic plus repulsion energy over all states of density $n$. By the Hohenberg–Kohn variational principle, the ground-state density minimises $F[n]+(v,n)$ at fixed $N$, and the minimum is the ground-state energy. Write $F''$ for the kernel $\delta^2F/\delta n(\mathbf r)\,\delta n(\mathbf r')$ at $n_0$.

The claim has three parts. First,

$$(w,\chi w)=-2\sum_{k\ne0}\frac{|\langle k|W|0\rangle|^2}{E_k-E_0}\le0,\tag{1}$$

with equality if and only if $w$ is constant. The sum runs over the excited states of $H_0$ and includes an integral over the continuum. Second,

$$\int\chi(\mathbf r,\mathbf r')\,d^3r'=0.\tag{2}$$

Third, $\chi$ is one-to-one on the potentials with $(w,n_0)=0$, which form a complement of the constants, and

$$F''=-\chi^{-1}.\tag{3}$$

Equation (3) means $(m,F''n_1)=-(m,\chi^{-1}n_1)$ for all density changes $m$ and $n_1$ in the range of $\chi$.

The premises are the following.

- **P1.** The ground state is non-degenerate, and $\Psi_0^2$, summed over spins, is positive for almost every set of positions. Potentials that agree almost everywhere count as equal.
- **P2** (route 1). The rest of the spectrum lies at least $\Delta>0$ above $E_0$.
- **P3** (route 2). Under a perturbation $\lambda w+\eta u$ by any two admitted potentials, the ground state exists for small $\lambda$ and $\eta$. As a state of finite energy, it is twice continuously differentiable in them.
- **P4** (for equation (3)). $F$ is twice differentiable near $n_0$ under the number-conserving density changes that these perturbations produce.

## A lemma on constants

Define the variance $\sigma^2[w]=\langle(W-\langle W\rangle)^2\rangle$.

> **Predict.** For which potentials does the variance vanish?

It vanishes for constant $w$ and for no other. The variance is the integral of $\Psi_0^2\,[\sum_i w(\mathbf r_i)-\langle W\rangle]^2$, which is nowhere negative. If the integral is zero, P1 forces $\sum_i w(\mathbf r_i)=\langle W\rangle$ almost everywhere. Holding $\mathbf r_2,\dots,\mathbf r_N$ fixed and varying $\mathbf r_1$ shows that $w(\mathbf r_1)$ is constant. Conversely, a constant $w$ makes $W$ a number, so

$$\sigma^2[w]=0\iff w\text{ is constant}.\tag{4}$$

## Route 1: perturbing the wave function

### The first-order state

By P1 and P2, $E_0$ is an isolated simple eigenvalue. Since $W$ is bounded, the Kato–Rellich theorem gives $\Psi_\lambda$ and $E(\lambda)$ as power series for small $\lambda$. Write $\Psi_\lambda=\Psi_0+\lambda\Psi_1+\dots$, where normalisation requires $\langle0|\Psi_1\rangle=0$.

The terms of order $\lambda$ in the Schrödinger equation are $(H_0-E_0)\Psi_1=-(W-E'(0))\Psi_0$. Projection on $|0\rangle$ gives $E'(0)=\langle W\rangle$, so

$$(H_0-E_0)\Psi_1=-(W-\langle W\rangle)\Psi_0.\tag{5}$$

> **Predict.** Project (5) on an excited state $|k\rangle$. What is the coefficient of $|k\rangle$ in $\Psi_1$, and which premise keeps it finite?

The projection reads $(E_k-E_0)\langle k|\Psi_1\rangle=-\langle k|W|0\rangle$. By P2 each energy difference is at least $\Delta$, so we may divide:

$$\Psi_1=-\sum_{k\ne0}|k\rangle\,\frac{\langle k|W|0\rangle}{E_k-E_0}.$$

### The kernel

The density is $\langle\Psi_\lambda|\hat n(\mathbf r)|\Psi_\lambda\rangle$. The bra and the ket contribute equal first-order terms, so $n_1(\mathbf r)=2\langle0|\hat n(\mathbf r)|\Psi_1\rangle$. Introduce the transition densities $\rho_k(\mathbf r)=\langle k|\hat n(\mathbf r)|0\rangle$, for which $\langle k|W|0\rangle=(\rho_k,w)$. Inserting $\Psi_1$ and reading off the coefficient of $w(\mathbf r')$ gives

$$\chi(\mathbf r,\mathbf r')=-2\sum_{k\ne0}\frac{\rho_k(\mathbf r)\,\rho_k(\mathbf r')}{E_k-E_0}.\tag{6}$$

This kernel is symmetric in $\mathbf r$ and $\mathbf r'$.

> **Predict.** What is the integral of a transition density over all space?

The integral of $\hat n$ is the number $N$, so $\int\rho_k\,d^3r=N\langle k|0\rangle=0$. Integrating (6) over $\mathbf r'$ therefore gives (2): a constant potential leaves the density unchanged. Integrating over $\mathbf r$ instead shows that every response $\chi w$ has zero integral.

### The sign and the null space

Multiply (6) by $w(\mathbf r)w(\mathbf r')$ and integrate over both points. Each transition density turns into $\langle k|W|0\rangle$, which gives the sum in (1). Its numerators are non-negative and its denominators positive, so $(w,\chi w)\le0$.

> **Predict.** Suppose the sum is zero. What does completeness of the states then say about the variance?

Terms of one sign cannot cancel, so every $\langle k|W|0\rangle$ with $k\ne0$ vanishes. Completeness gives

$$\sum_{k\ne0}|\langle k|W|0\rangle|^2=\langle W^2\rangle-\langle W\rangle^2=\sigma^2[w].$$

The variance is thus zero, and by (4) $w$ is constant. Replacing every denominator by $\Delta$ adds an upper bound, so that for non-constant $w$

$$0<-(w,\chi w)\le\frac{2\sigma^2[w]}{\Delta}.\tag{7}$$

### The inverse

Suppose two potentials give the same first-order density. Their difference $u$ obeys $\chi u=0$, hence $(u,\chi u)=0$, hence $u$ is constant. The condition $(w,n_0)=0$ fixes this constant, because adding $c$ to $w$ adds $Nc$ to $(w,n_0)$. Each density change in the range of $\chi$ thus comes from one potential with $(w,n_0)=0$, and this assignment defines $\chi^{-1}$.

By P4, the minimum of $F[n]+(v+\lambda w,n)$ at fixed $N$ satisfies the Euler equation

$$\frac{\delta F}{\delta n(\mathbf r)}\bigg|_{n_\lambda}+v(\mathbf r)+\lambda w(\mathbf r)=\mu(\lambda),$$

with a Lagrange multiplier $\mu$ that does not depend on position.

> **Predict.** Differentiate with respect to $\lambda$ at zero. What becomes of the multiplier?

The chain rule gives $F''n_1=-w+\mu'(0)$. Pair this with any $m$ in the range of $\chi$. Since $m$ has zero integral, the constant $\mu'(0)$ drops out, and so does the constant by which $w$ differs from $\chi^{-1}n_1$. What remains is $(m,F''n_1)=-(m,\chi^{-1}n_1)$, which is (3).

## Route 2: bounding the energy

This route starts afresh from P1, P3 and the Rayleigh–Ritz principle, and uses none of (5) to (7).

### The response as a curvature

Let $E(\lambda,\eta)$ be the ground-state energy in the potential $v+\lambda w+\eta u$. By the Hellmann–Feynman theorem, $\partial E/\partial\eta$ is the integral of $u$ times the ground-state density. One more derivative gives

$$\frac{\partial^2E}{\partial\lambda\,\partial\eta}\bigg|_{0}=(u,\chi w),\qquad E''(0)=(w,\chi w).\tag{8}$$

By P3 the mixed derivatives commute, so $\chi$ is symmetric.

> **Predict.** Choose $u=1$. How does the energy depend on $\eta$?

The Hamiltonian gains the number $N\eta$, so $E(\lambda,\eta)=E(\lambda)+N\eta$ and the mixed derivative vanishes. Hence $(1,\chi w)=(w,\chi1)=0$ for every $w$, which is (2).

Now use $\Psi_0$ as a trial state for $H_\lambda$. This gives $E(\lambda)\le E_0+\lambda\langle W\rangle$, so the energy lies on or below its tangent, and $E''(0)\le0$.

> **Predict.** Would a strict inequality for all $\lambda\ne0$ prove that $E''(0)$ is negative?

It would not: the function $-\lambda^4$ lies strictly below its tangent at zero and has no curvature there. We need a trial state that lowers the energy at order $\lambda^2$.

### A minimum principle

Take the trial state $\Psi_0+\lambda\Phi$, with $\Phi$ real, of finite energy and orthogonal to $\Psi_0$. Its squared norm is $1+\lambda^2\langle\Phi|\Phi\rangle$. Because $(H_0-E_0)\Psi_0=0$, the matrix element of $H_\lambda-E_0-\lambda\langle W\rangle$ in this state begins at order $\lambda^2$, and

$$E(\lambda)\le E_0+\lambda\langle W\rangle+\lambda^2J[\Phi]+O(\lambda^3),$$

$$J[\Phi]=\langle\Phi|H_0-E_0|\Phi\rangle+2\langle\Phi|W|0\rangle.$$

Comparison with the Taylor expansion of $E(\lambda)$ gives $\tfrac12E''(0)\le J[\Phi]$. If $\Phi$ is the derivative of $\Psi_\lambda$ at zero, the trial state differs from $\Psi_\lambda$ at order $\lambda^2$. The Rayleigh quotient is stationary at $\Psi_\lambda$, so its error is then of order $\lambda^4$ and the bound is attained. With (8),

$$(w,\chi w)=2\min_\Phi J[\Phi].\tag{9}$$

### A trial state built from the ground state

Choose a real function $g(\mathbf r)$ and set $G=\sum_i g(\mathbf r_i)-(g,n_0)$, so that $\langle G\rangle=0$. Require $G\Psi_0$ to have finite energy, and take $\Phi=tG\Psi_0$ with a real number $t$.

> **Predict.** Do $v$ and $V_{ee}$ appear explicitly in $\langle G\Psi_0|H_0-E_0|G\Psi_0\rangle$?

They do not. For each electron the product rule gives

$$|\nabla_i(G\Psi_0)|^2=\Psi_0^2\,|\nabla_iG|^2+\nabla_i\Psi_0\cdot\nabla_i(G^2\Psi_0).$$

After integration by parts, the last term joins the potential terms and $-E_0$ to form $\langle G^2\Psi_0|H_0-E_0|\Psi_0\rangle$, which is zero. The first term leaves

$$\langle G\Psi_0|H_0-E_0|G\Psi_0\rangle=\tfrac12K[g],\qquad K[g]=\int n_0|\nabla g|^2\,d^3r.\tag{10}$$

By P1, $K[g]$ is positive for non-constant $g$. With the covariance $C=\langle GW\rangle$, we have $2J=t^2K+4tC$.

> **Predict.** Find the best $t$. Then find a $g$ for which $C$ cannot vanish.

The parabola has its minimum at $t=-2C/K$, so (9) gives

$$-(w,\chi w)\ge\frac{4C^2}{K[g]}.\tag{11}$$

The choice $g=w$, allowed when $K[w]$ is finite, makes $C$ the variance. For non-constant $w$, the lemma (4) then yields

$$-(w,\chi w)\ge\frac{4\,(\sigma^2[w])^2}{K[w]}>0.\tag{12}$$

Consequently $\chi w=0$ is impossible for non-constant $w$. By linearity $\chi$ is one-to-one on the potentials with $(w,n_0)=0$, and $\chi^{-1}$ exists on its range.

To obtain the value of the minimum in (9), write $\Phi=\sum_{k\ne0}c_k|k\rangle$ and $W_k=\langle k|W|0\rangle$, and complete the squares:

$$J=\sum_{k\ne0}(E_k-E_0)\Big(c_k+\frac{W_k}{E_k-E_0}\Big)^2-\sum_{k\ne0}\frac{W_k^2}{E_k-E_0}.$$

At the minimum the first sum is zero, and twice the remainder is (1).

### The curvature of $F$

Measure the cost of the perturbed density in the unperturbed potential by

$$X(\lambda)=F[n_\lambda]+(v,n_\lambda)-E_0.$$

> **Predict.** The total energy curves downward in $\lambda$. Which way does $X$ curve, and by how much?

It curves upward by the same amount. Since $F[n_\lambda]+(v+\lambda w,n_\lambda)=E(\lambda)$ and $(w,n_\lambda)=E'(\lambda)$,

$$X=E(\lambda)-\lambda E'(\lambda)-E_0=-\tfrac12\lambda^2(w,\chi w)+o(\lambda^2).$$

We can also expand $X$ in the density, using P4. The functional $F[n]+(v,n)$ is stationary at $n_0$, so the term linear in $n_\lambda-n_0$ vanishes, and $X=\tfrac12\lambda^2(n_1,F''n_1)+o(\lambda^2)$. Equating the two expansions gives

$$(n_1,F''n_1)=-(w,\chi w)=-(n_1,\chi^{-1}n_1).$$

Both forms are symmetric. Applying this equality to $n_1+m$ and to $n_1-m$ and subtracting gives (3).

## The dipole mode of hydrogen

For hydrogen with a fixed nucleus, $N=1$, $v=-1/r$ and $\Psi_0=e^{-r}/\sqrt\pi$. The levels $-1/2$ and $-1/8$ give $\Delta=3/8$. Integration over $n_0$ gives $\langle r\rangle=3/2$, $\langle r^2\rangle=3$ and $\langle r^3\rangle=15/2$.

A field of strength $\lambda$ along $z$ adds the potential energy $\lambda z$, with $z=r\cos\theta$. The induced dipole moment is $-\lambda(z,n_1)$, so the polarizability is $\alpha=-(z,\chi z)$.

Since $z$ is unbounded, we define its response as the limit $L\to\infty$ for the potential $w_L$ that equals $z$ for $|z|\le L$ and stays at $\pm L$ beyond. The variance of $z-w_L$ tends to zero. By (7) and the Cauchy–Schwarz inequality, both (1) and (11) pass to the limit.

### By route 1

The variance is $\sigma^2[z]=\langle r^2\rangle/3=1$, so (7) gives $\alpha\le16/3$.

> **Predict.** Does keeping a single excited state in (1) give an upper or a lower bound on $\alpha$?

It gives a lower bound, since every omitted contribution to $\alpha$ is non-negative. The $2p$ state $ze^{-r/2}/(4\sqrt{2\pi})$ has $|\langle2p|z|0\rangle|^2=2^{15}/3^{10}$. Hence $\alpha$ lies between 2.96 and 5.33 bohr³.

To get the whole sum, solve (5) directly. Put $\Psi_1=\tfrac12f\Psi_0$, so that $n_1=fn_0$, with $\langle f\rangle=0$. Using $\partial_r\Psi_0=-\Psi_0$, equation (5) becomes

$$w-\langle w\rangle=\tfrac14\big(\nabla^2f-2\,\partial_rf\big).\tag{13}$$

Read from right to left, this is $\chi^{-1}$ for hydrogen: it returns the potential, up to a constant, from the density change.

> **Predict.** For $w=z$, try $f=-(pr+sr^2)\cos\theta$. What are $p$ and $s$?

The right side of (13) is $\tfrac14(2p-4s+4sr)\cos\theta$. Matching it to $r\cos\theta$ requires $s=1$ and $p=2$, so $n_1=-z(2+r)n_0$. This change is odd in $z$ and integrates to zero. The polarizability is

$$\alpha=\langle z^2(2+r)\rangle=\tfrac13\big(2\langle r^2\rangle+\langle r^3\rangle\big)=\tfrac92$$

in bohr³, a polarizability volume of 0.667 Å³. The $2p$ state supplies 66 percent of it.

### By route 2

With $g=z$ we have $C=K=1$, and (12) gives $\alpha\ge4$ without any excited state. For the family $g=z(1+br)$,

$$|\nabla g|^2=(1+2br)^2\cos^2\theta+(1+br)^2\sin^2\theta.$$

The radial moments give $K=1+4b+6b^2$ and $C=1+\tfrac52b$. The bound (11) becomes

$$\alpha\ge\frac{(2+5b)^2}{1+4b+6b^2}=\frac92-\frac{(1-2b)^2}{2(1+4b+6b^2)}.$$

> **Predict.** Which $b$ is best, and what is the trial function there?

The best value is $b=1/2$, where $K=9/2$, $C=9/4$ and $t=-1$. The bound is $9/2$, and $\Phi=-z(1+r/2)\Psi_0$ coincides with the $\Psi_1$ of route 1.

### Checking the curvature of $F$

For one electron, $F[n]=\tfrac12\int|\nabla\sqrt n|^2\,d^3r$. Take $n=n_0(1+\epsilon f)$ with $f$ bounded, $\langle f\rangle=0$ and $\epsilon$ small. Equation (10) with $g=\sqrt{1+\epsilon f}$ gives

$$F[n]+(v,n)-E_0=\frac{\epsilon^2}{8}\int\frac{n_0|\nabla f|^2}{1+\epsilon f}\,d^3r,$$

so that

$$(n_1,F''n_1)=\tfrac14K[f].\tag{14}$$

The dipole mode, taken as a limit of bounded functions, has $f=-2g$ with $g=z(1+r/2)$. Then (14) equals $K[g]=9/2$, which is $-(z,\chi z)$, as (3) requires.

> **Predict.** Does the existence of $\chi^{-1}$ mean that density changes of limited size need potentials of limited size?

It does not. Take $f=\sin qz$, so that $|n_1|\le n_0$ for every wave number $q$. Equation (13) gives the potential

$$w=-\tfrac14q^2\sin qz-\tfrac12q\cos\theta\cos qz,$$

which is bounded for each $q$ but grows with $q$. Using $\langle\cos2qz\rangle=(1+q^2)^{-2}$ in (14),

$$-(n_1,\chi^{-1}n_1)=\frac{q^2}{8}\left[1+\frac1{(1+q^2)^2}\right].$$

This is 0.156 hartree at a wave number of 1 bohr⁻¹ and 12.5 hartree at 10 bohr⁻¹. It grows without limit while $\int n_1^2/n_0\,d^3r\le1$, so $\chi^{-1}$ is unbounded in this norm.

## What each route assumes

| Question | Route 1 | Route 2 |
|---|---|---|
| Why does $\chi$ exist? | Derived from P1 and the gap, P2 | Laid down through P3 |
| Which potentials are admitted? | Bounded $w$ | Bounded $w$ with finite $K[w]$ |
| What is used about $H_0$? | Its complete set of states | Kinetic energy $-\tfrac12\nabla^2$ and multiplicative potentials |
| Why is the sign strict? | No cancellation in the sum, and (4) | One trial state, and (4) |
| What bounds $-(w,\chi w)$? | Partial sums below, $2\sigma^2/\Delta$ above | $4C^2/K$ below |
| How does P4 give (3)? | Through the differentiated Euler equation | Through the second-order cost $X$ |

For bounded potentials, P1 and P2 imply P3 by the Kato–Rellich theorem. Route 2 takes that differentiability as its starting point and uses no value of the gap. Its proof of invertibility needs no excited states, which enter when the minimum (9) is written as the sum (1). In return it needs the form of the kinetic energy in (10), which route 1 does not use.

> **Predict.** Both routes rest on P1. Which step does each half of that premise protect?

Non-degeneracy protects the expansion in $\lambda$. If two ground states were degenerate, and $W$ had eigenvalues $+1$ and $-1$ within their span, the lowest energy would be $E_0-|\lambda|$ to first order. It would have no derivative at zero, and (8) could not be formed.

Positivity protects the lemma (4). If $n_0$ vanished throughout some region, a non-constant $w$ confined to that region would give $W\Psi_0=0$. Equation (6) would then give $\chi w=0$, and the null space of $\chi$ would contain more than the constants.